# The branching rule and the counting of standard tableaux

## The claim

**Student:** Ionising Be leaves three electrons out of four, so a symmetry label of $S_4$ has to turn into labels of $S_3$. Why should that amount to rubbing out a box?

**Lecturer:** We fix the conventions first. Representations are finite-dimensional and over the complex numbers. A partition $\lambda=(\lambda_1\ge\lambda_2\ge\dots)$ of $N$, written $\lambda\vdash N$, is drawn as left-justified rows of boxes with row 1 on top. A *corner* is a box with no box to its right and none beneath it. We write $\mu\nearrow\lambda$ when $\mu$ is $\lambda$ with one corner removed. The subgroup $S_{N-1}$ consists of the permutations that fix particle $N$.

The irreducible representation labelled by $\lambda$, which each route will construct, is $V^\lambda$, and its dimension is $f^\lambda$. A *standard tableau* is a filling of the diagram with $1,\dots,N$ that increases along every row and down every column; let $t^\lambda$ be the number of these. The empty diagram $\varnothing$ has $f=t=1$. We shall prove

$$V^\lambda\big|_{S_{N-1}}\cong\bigoplus_{\mu\nearrow\lambda}V^\mu, \tag{1}$$

$$f^\lambda=t^\lambda, \tag{2}$$

$$\sum_{\lambda\vdash N}(f^\lambda)^2=N!. \tag{3}$$

**Student:** Statement (2) equates a dimension with a number of fillings. What connects the two?

**Lecturer:** A recursion. In a standard tableau the entry $N$ sits in a corner, since a box to its right or beneath it would need a larger entry. Deleting that box leaves a standard tableau of a shape $\mu\nearrow\lambda$, and putting it back reverses the step. Hence

$$t^\lambda=\sum_{\mu\nearrow\lambda}t^\mu. \tag{4}$$

Taking dimensions in (1) gives the same recursion for $f^\lambda$, with the same starting value, so (1) implies (2).

## First route: product wavefunctions and a count

**Lecturer:** Choose orthonormal one-particle functions $\varphi_1,\varphi_2,\dots$, one for each row. Let $T$ be any filling of $\lambda$ with $1,\dots,N$, each used once, standard or not. Let $\Phi_T$ be the product in which particle $k$ occupies $\varphi_r$ when $k$ stands in row $r$. A permutation $\sigma$ replaces each label $k$ by $\sigma(k)$, so that $\sigma\Phi_T=\Phi_{\sigma T}$. Antisymmetrise over the group $C_T$ of permutations that keep every entry in its column:

$$e_T=\sum_{\sigma\in C_T}\operatorname{sgn}(\sigma)\,\sigma\Phi_T. \tag{5}$$

For any permutation $\pi$ we have $C_{\pi T}=\pi C_T\pi^{-1}$, and therefore $\pi e_T=e_{\pi T}$. The span of the $e_T$ is thus a representation, the Specht module, and on this route it is the definition of $V^\lambda$. We use Specht's theorem: over the complex numbers these modules are irreducible, and different diagrams give inequivalent ones.

**Student:** But the $e_T$ are linearly dependent: exchanging two entries of a column merely changes the sign. How can you decompose a space for which you have no basis?

**Lecturer:** By sorting the functions according to the position of $N$. Let the corners lie in rows $r_1<r_2<\dots<r_c$, and let $\mu^{(i)}$ be $\lambda$ without its $i$th corner. Let $W_i$ be the span of those $e_T$ that have $N$ in one of the first $i$ corners. A permutation in $S_{N-1}$ leaves $N$ in its box, so

$$0=W_0\subseteq W_1\subseteq\dots\subseteq W_c\subseteq V^\lambda$$

is a chain of subspaces invariant under $S_{N-1}$. Now remove particle $N$ by projecting it on the function of row $r_i$:

$$(\theta_i\Psi)(1,\dots,N-1)=\int\varphi_{r_i}^*(N)\,\Psi(1,\dots,N)\,d\tau_N .$$

The map $\theta_i$ commutes with $S_{N-1}$, because it does not touch the other particles.

A corner is at the bottom of its column, so a column permutation either fixes an entry $N$ standing there or moves it to a higher row. If $N$ is in a corner above the $i$th, no term of $e_T$ has particle $N$ in $\varphi_{r_i}$, and $\theta_ie_T=0$. If $N$ is in the $i$th corner, the surviving terms are those whose $\sigma$ fixes $N$. These permutations form the column group of the filling $T'$ obtained by deleting $N$, so $\theta_ie_T=e_{T'}$. Every filling of $\mu^{(i)}$ arises in this way. Therefore $\theta_i$ maps $W_i$ onto $V^{\mu^{(i)}}$ and annihilates $W_{i-1}$.

**Student:** Let me try $\lambda=(3,1)$, with $u=\varphi_1$, $v=\varphi_2$ and the factors in particle order. The filling with rows $1,3,4$ and $2$ gives $e_T=(uv-vu)uu$. Then $\theta_1e_T=(uv-vu)u$, of shape $(2,1)$, and $\theta_2e_T=0$. The filling with rows $1,2,3$ and $4$ gives $uuuv-vuuu$, which $\theta_2$ sends to $uuu$, of shape $(3)$.

Still, "onto" is not enough. In general $\theta_i$ might annihilate more of $W_i$ than $W_{i-1}$, and $W_c$ might be smaller than $V^\lambda$.

**Lecturer:** So far we have an inequality. By Maschke's theorem, every invariant subspace of a complex representation of a finite group has an invariant complement. The restricted $V^\lambda$ is therefore isomorphic to the direct sum of the quotients $W_i/W_{i-1}$ and $V^\lambda/W_c$, and the $i$th quotient contains a copy of $V^{\mu^{(i)}}$. Collect both of your possibilities in a remainder $R^\lambda$:

$$V^\lambda\big|_{S_{N-1}}\cong R^\lambda\oplus\bigoplus_{\mu\nearrow\lambda}V^\mu. \tag{6}$$

Thus $f^\lambda\ge\sum_{\mu\nearrow\lambda}f^\mu$, and induction with (4) gives $f^\lambda\ge t^\lambda$.

To remove the remainder we count tableaux. On formal linear combinations of diagrams, let $U$ send a diagram to the sum of all diagrams with one box added, and let $D$ send it to the sum of all diagrams with one corner removed. Then

$$DU-UD=1. \tag{7}$$

**Student:** Those two operators branch in several directions at once. Why should everything cancel except a single term?

**Lecturer:** Take two different diagrams of the same size. Adding a box and then removing one leads from the first to the second if and only if they differ by moving one box, and the intermediate diagram must be their union. Removing and then adding connects them under the same condition, and the intermediate diagram must be their intersection. These contributions cancel.

For the return to the starting diagram, $DU$ counts the places where a box can be added and $UD$ counts the corners. Each block of equal rows has one corner, at the end of its bottom row, and one free place, at the end of its top row. There is one further free place, which starts a new row. The difference is 1, and (7) follows.

Repeated use of (7) gives $DU^N=U^ND+NU^{N-1}$. Since $D\varnothing=0$, we obtain $DU^N\varnothing=NU^{N-1}\varnothing$, and so $D^NU^N\varnothing=N!\,\varnothing$. On the other hand, (4) says that $t^\lambda$ counts the ways of building $\lambda$ box by box. Hence $U^N\varnothing=\sum_{\lambda\vdash N}t^\lambda\,\lambda$ and $D^N\lambda=t^\lambda\,\varnothing$. Comparison gives

$$\sum_{\lambda\vdash N}(t^\lambda)^2=N!. \tag{8}$$

**Student:** That is a sum over $t^\lambda$, and (3) is about $f^\lambda$. You cannot exchange them before proving (2).

**Lecturer:** The regular representation supplies the missing bound. In it the group acts on its own $N!$ elements by left multiplication. An element other than the identity fixes none of them, so the character is $N!$ at the identity and zero elsewhere. By character orthogonality, an irreducible representation of dimension $f$ occurs in it $(1/N!)\,N!\,f=f$ times. The squared dimensions of all irreducible representations therefore add up to $N!$. The $V^\lambda$ are irreducible and inequivalent, so

$$N!\ \ge\ \sum_{\lambda\vdash N}(f^\lambda)^2\ \ge\ \sum_{\lambda\vdash N}(t^\lambda)^2\ =\ N!.$$

Both inequalities must be equalities. The first then proves (3) and shows that no irreducible representation is missing. The second proves (2) for every diagram. Taking dimensions in (6) and using (4) now gives $R^\lambda=0$, which is (1). Different corners leave different diagrams, so each constituent occurs once.

## Second route: characters from polynomials

**Student:** That argument takes irreducibility from Specht's theorem and closes by squeezing two bounds together. Can you do without both?

**Lecturer:** We can construct the characters directly. Fix a number $n\ge2$ of variables $x_1,\dots,x_n$, at least as large as every particle number considered. Pad partitions with zeros to length $n$ and put $\delta=(n-1,n-2,\dots,0)$. For a list $l$ of $n$ non-negative integers, write $x^l=x_1^{l_1}\cdots x_n^{l_n}$ and define the alternant

$$a_l(x)=\det\big(x_i^{\,l_j}\big),\qquad a_\delta(x)=\prod_{i<j}(x_i-x_j).$$

An alternant changes sign when two exponents are exchanged and vanishes when two coincide. The strictly decreasing lists are those of the form $\lambda+\delta$. The $a_{\lambda+\delta}$ therefore form a basis of the antisymmetric polynomials, and the coefficient of $a_{\lambda+\delta}$ in such a polynomial is that of the monomial $x^{\lambda+\delta}$.

Let $p_k=\sum_ix_i^k$. For a permutation of cycle type $\rho$, with $m_k$ cycles of length $k$, put

$$p_\rho=\prod_kp_k^{m_k},\qquad z_\rho=\prod_kk^{m_k}\,m_k!.$$

Its conjugacy class has $N!/z_\rho$ members. The product $p_\rho a_\delta$ is antisymmetric and homogeneous, so it defines numbers $\chi^\lambda(\rho)$ through

$$p_\rho\,a_\delta=\sum_{\lambda\vdash N}\chi^\lambda(\rho)\,a_{\lambda+\delta}. \tag{9}$$

**Student:** Calling the coefficients $\chi$ does not make them characters. Where is the representation?

**Lecturer:** Take all $N$-particle products of $n$ orthonormal one-particle functions with given occupation numbers $\alpha=(\alpha_1,\dots,\alpha_n)$. The group permutes these products, so the character of this representation is the number of products left fixed. A product is fixed if and only if the particles within each cycle share one function. Choosing a function for every cycle is the same as choosing one term from every factor of $p_\rho$. The character is thus the coefficient of $x^\alpha$ in $p_\rho$.

The polynomial $a_\delta$ has integer coefficients that do not depend on $\rho$. The coefficient of $x^{\lambda+\delta}$ in $p_\rho a_\delta$ is consequently an integer combination of these characters. So $\chi^\lambda$ is an integer combination of irreducible characters.

**Student:** It could contain many of them, some with negative coefficients.

**Lecturer:** Its norm decides that. With a second set of variables $y$, Cauchy's determinant identity reads

$$\det\left(\frac1{1-x_iy_j}\right)=a_\delta(x)\,a_\delta(y)\prod_{i,j}\frac1{1-x_iy_j}. \tag{10}$$

Treat both sides as formal power series. On the left, expand each entry as $\sum_{l\ge0}x_i^ly_j^l$. The Cauchy–Binet formula turns the determinant into a sum over strictly decreasing lists of exponents, namely $\sum_\lambda a_{\lambda+\delta}(x)\,a_{\lambda+\delta}(y)$, where $\lambda$ runs over partitions with at most $n$ rows. On the right, use $-\ln(1-w)=\sum_{k\ge1}w^k/k$:

$$\prod_{i,j}\frac1{1-x_iy_j}=\prod_{k\ge1}\exp\frac{p_k(x)\,p_k(y)}{k}=\sum_\rho\frac{p_\rho(x)\,p_\rho(y)}{z_\rho}.$$

The last sum runs over cycle types of all sizes; its denominators arise because the $m_k$th term of the $k$th exponential carries $1/(k^{m_k}m_k!)$. Insert (9) once for $x$ and once for $y$, and compare the coefficients of $a_{\lambda+\delta}(x)\,a_{\nu+\delta}(y)$ in (10) for $\lambda,\nu\vdash N$:

$$\sum_{\rho\vdash N}\frac{\chi^\lambda(\rho)\,\chi^\nu(\rho)}{z_\rho}=\begin{cases}1,&\lambda=\nu,\\0,&\lambda\ne\nu.\end{cases} \tag{11}$$

Since $1/z_\rho$ is the fraction of the group that lies in the class $\rho$, the left side is the scalar product in which irreducible characters are orthonormal. The squares of the integer coefficients in $\chi^\lambda$ therefore add up to 1. Each $\chi^\lambda$ is plus or minus a single irreducible character.

**Student:** The sign is still open, and no box has been removed yet.

**Lecturer:** One multiplication settles both points. An element of $S_{N-1}$ of type $\rho$, regarded as an element of $S_N$, has one more cycle of length one. Call that type $(\rho,1)$; its polynomial is $p_1p_\rho$. Multiplying any term of an alternant by $p_1=x_1+\dots+x_n$ raises each exponent in turn. With $\epsilon_j$ the list that has 1 in place $j$ and zeros elsewhere, we find for $\mu\vdash N-1$

$$p_1\,a_{\mu+\delta}=\sum_{j=1}^na_{\mu+\epsilon_j+\delta}=\sum_{\lambda:\ \mu\nearrow\lambda}a_{\lambda+\delta}. \tag{12}$$

To see the second equality, suppose that $j>1$ and $\mu_{j-1}=\mu_j$. Two exponents then coincide and the term vanishes, and this is also the case in which an extra box in row $j$ fails to give a diagram. In the other cases the list stays strictly decreasing, so the term enters with coefficient $+1$.

Multiply (9), written for $N-1$ particles, by $p_1$, use (12), and compare with (9) for $N$ particles:

$$\chi^\lambda(\rho,1)=\sum_{\mu\nearrow\lambda}\chi^\mu(\rho). \tag{13}$$

At the identity this is the recursion (4), starting from $\chi^\varnothing=1$. The value of $\chi^\lambda$ at the identity is therefore $t^\lambda$, which is positive because filling the rows in order gives a standard tableau. An irreducible character at the identity equals a dimension, so the sign is plus.

By (11) the $\chi^\lambda$ are distinct. There are as many of them as conjugacy classes, so they are all the irreducible characters. On this route we define $V^\lambda$ as the representation with character $\chi^\lambda$. Its dimension is $t^\lambda$, which is (2). A character determines its representation up to equivalence, so (13) is (1).

**Student:** And the sum of squares? Borrowing (8) would tie this route to the first.

**Lecturer:** It follows from (11). The square matrix with entries $\chi^\lambda(\rho)/\sqrt{z_\rho}$ has orthonormal rows, hence orthonormal columns. Pair the column of the identity, for which $z_\rho=N!$, with any column:

$$\sum_{\lambda\vdash N}f^\lambda\chi^\lambda(\rho)=\begin{cases}N!,&\rho\text{ the class of the identity},\\0,&\text{otherwise}.\end{cases}$$

The right side is the character of the regular representation, which thus contains each $V^\lambda$ with multiplicity $f^\lambda$. The value at the identity is (3).

**Student:** You have now defined $V^\lambda$ twice. Could the two routes attach different diagrams to the same representation?

**Lecturer:** For $N=2$, definition (5) makes $(2)$ symmetric and $(1,1)$ antisymmetric. On the second route, multiplying by $p_2$ raises each exponent of $a_\delta$ in turn by two, which gives $p_2a_\delta=a_{(2)+\delta}-a_{(1,1)+\delta}$. The transposition has characters $+1$ and $-1$, so the labels agree.

For $N\ge3$ a diagram is determined by the set of diagrams left on removing a corner. If it has several corners, it is the union of any two members of the set. If it has a single corner, it is a rectangle: a row or a column when the smaller diagram is a row or a column, and otherwise the smallest rectangle containing that diagram. By (1), agreement of the labels for $N-1$ therefore implies agreement for $N$.

## Parent terms of beryllium

**Student:** Electrons are antisymmetric under every exchange. How can they carry any diagram other than a single column?

**Lecturer:** The diagram will describe the spatial part of the wavefunction. Take as a model four electrons around a fixed nucleus of charge $Z$, with a spin-independent Hamiltonian, so that terms have a definite total spin $S$. For $Z=4$ the removal of an electron takes Be to Be$^+$. The argument does not involve $Z$, so it also gives the parent terms of B$^+$ in B$^{2+}$.

By Schur–Weyl duality, the spin functions of $N$ electrons with given $S$ and given spin projection carry the diagram $(N/2+S,\,N/2-S)$. A product of two irreducible representations contains the antisymmetric representation if and only if their diagrams are transposes of each other. The spatial diagram is thus the transpose of the spin diagram and has at most two columns. For Be$^+$, the spatial diagram $(2,1)$ is a doublet with $f=2$, and $(1,1,1)$ is a quartet with $f=1$. For Be, (1) and (4) give:

| Spatial diagram $\lambda$ | Spin multiplicity | Diagrams after removing a corner | $f^\lambda$ |
|---|---|---|---|
| $(4)$ | excluded for electrons | $(3)$ | 1 |
| $(3,1)$ | excluded for electrons | $(3)$, $(2,1)$ | 3 |
| $(2,2)$ | singlet | $(2,1)$ | 2 |
| $(2,1,1)$ | triplet | $(2,1)$, $(1,1,1)$ | 3 |
| $(1,1,1,1)$ | quintet | $(1,1,1)$ | 1 |

The squares in the last column add up to 24, which is $4!$.

Let $\Psi$ be a normalised state of spin $S$, and let $c_q$ annihilate an electron in spin-orbital $q$ of a complete orthonormal set. A *parent term* is a term of the ion that overlaps with some $c_q\Psi$. We count the ion's continuum states among its terms, so that these form a complete set of three-electron states. By the table, a singlet such as $1s^22s^2\,{}^1S$ has no quartet parent, and a quintet has no doublet parent.

**Student:** For a triplet the table permits both kinds. Permitted does not mean present, so how much is there of each?

**Lecturer:** The dimensions decide. Because $\Psi$ is antisymmetric, permuting its spatial coordinates equals, up to a sign, applying the inverse permutation to its spins. The density operator obtained by tracing out the spins therefore commutes with the spatial permutations. The spatial functions of symmetry $\lambda$ form the tensor product of $V^\lambda$ with a space on which permutations act trivially. By Schur's lemma the density operator acts on the factor $V^\lambda$ as the identity divided by $f^\lambda$.

Let $P_\mu$ project on spatial symmetry $\mu$ of the first $N-1$ electrons. For $\mu\nearrow\lambda$, rule (1) gives it rank $f^\mu$ in $V^\lambda$, so its expectation value is $f^\mu/f^\lambda$. Up to a sign, $c_q\Psi$ is $\sqrt N$ times the projection of electron $N$ on $q$. Summing over the complete set of spin-orbitals gives the total weight of the parents of symmetry $\mu$, discrete and continuum together:

$$w_\mu=\sum_q\lVert P_\mu c_q\Psi\rVert^2=N\,\frac{f^\mu}{f^\lambda}. \tag{14}$$

For a triplet of Be the doublet parents have weight 2.67 and the quartet parents 1.33, together the four electrons.

**Student:** I can check that on $1s^22s2p\,{}^3P$, using the determinant of $1s{\uparrow}$, $1s{\downarrow}$, $2s{\uparrow}$, $2p{\uparrow}$ and the same orthonormal orbitals for atom and ion. Removing $2s$ or $2p$ leaves a closed shell and one electron, a doublet of weight 1 in each case. Removing $1s{\downarrow}$ leaves three parallel spins, a quartet of weight 1. Removing $1s{\uparrow}$ leaves the spin pattern ${\downarrow\uparrow\uparrow}$, whose squared overlap with the quartet function $({\downarrow\uparrow\uparrow}+{\uparrow\downarrow\uparrow}+{\uparrow\uparrow\downarrow})/\sqrt3$ is $1/3$. The totals are $4/3$ for quartets and $8/3$ for doublets, as (14) requires.

But the doublet weight is spread over three configurations. Doesn't that contradict multiplicity one?

**Lecturer:** Rule (1) counts the copies of $V^\mu$ inside one $V^\lambda$. The number of terms of the ion that carry the label $\mu$ is a different count. For $1s2s2p$ with a fixed $2p$ orbital, the six orderings of three distinct orbitals span the regular representation of $S_3$. It contains $(2,1)$ twice and $(1,1,1)$ once, so this configuration alone has two doublets and one quartet. In the same way, four distinct orbitals of Be span the regular representation of $S_4$ and give two singlets, three triplets and one quintet. With their spin projections these make 16 states, equal to the $2^4$ determinants with one electron in each orbital.

## What each route assumes

**Student:** Both routes used character orthogonality. In what sense are they independent?

**Lecturer:** They share the general theory of finite groups over the complex numbers, namely complete reducibility and the orthonormality of irreducible characters, together with the recursion (4). Neither uses a result of the other.

The first route also assumes Specht's theorem and a supply of orthonormal one-particle functions, one for each row. It takes the bound $\sum_\lambda(f^\lambda)^2\le N!$ from the regular representation and combines it with the count (8). The branching rule comes last, and the completeness of the list of Specht modules is a consequence. This route also provides the maps $\theta_i$ that carry $W_i$ onto $V^{\mu^{(i)}}$.

The second route assumes the sizes of the conjugacy classes, the equality of the numbers of classes and of irreducible characters, Cauchy's identity, the Cauchy–Binet formula and $n\ge N$ variables. It proves irreducibility through (11) and obtains the branching rule from (12). The decomposition of the regular representation comes last. This route provides the character of every class through (9).

**Student:** Then where does the physics enter?

**Lecturer:** Statements (1) to (3) use no Hamiltonian and hold for every $N\ge1$. Their translation into parent terms adds electrons of spin $1/2$, total antisymmetry, Schur–Weyl duality with the transposition rule, and a definite total spin for the states of atom and ion. The weights (14) further require the sum over a complete set of spin-orbitals and over all states of the ion with symmetry $\mu$, including its continuum. Their derivation does not assume a single configuration, so they hold for any superposition of configurations with the same total spin.